# Zone-centre t2g states and the conduction edge of cubic d0 perovskites: a numerical check

```python
"""
Result under test: in a cubic perovskite ABO3 with p-d hopping, the B-cation
t2g states at zone centre (k = 0) contain no oxygen p, and the conduction edge
equals the t2g on-site energy E_t when eg lies above t2g and O p lies below.

Symbols: a lattice constant (angstrom); E_t, E_e = E_t + split, E_p, E_s
on-site energies of t2g, eg, O 2p, O 2s (eV); pds, pdp sigma and pi hopping,
with the bond vector from cation to oxygen; sd, pp*, dd* other two-centre
hoppings; u displacement of the cation. The zero of energy is E_p.
Orbital order: d (xy, yz, z2, xz, x2-y2), then s, px, py, pz on each oxygen.
All material parameters are rough typical values.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from pyscf import gto

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
r2, r6 = np.sqrt(2), np.sqrt(6)
Q = np.array([
    [[0, 1, 0], [1, 0, 0], [0, 0, 0]],
    [[0, 0, 0], [0, 0, 1], [0, 1, 0]],
    [[-1 / r6 * r2, 0, 0], [0, -1 / r6 * r2, 0], [0, 0, 2 / r6 * r2]],
    [[0, 0, 1], [0, 0, 0], [1, 0, 0]],
    [[1, 0, 0], [0, -1, 0], [0, 0, 0]]]) / r2
T2G = [0, 1, 3]
N_LOW = 12      # number of oxygen bands below the conduction bands


def dp_block(n, sigma, pi):
    qn = Q @ n
    return ((np.sqrt(1.5) * sigma - r2 * pi) * np.outer(qn @ n, n)
            + r2 * pi * qn)


def ds_block(n, sigma):
    return np.sqrt(1.5) * sigma * (Q @ n @ n)


def dd_block(n, sigma, pi, delta):
    qn = Q @ n
    b = 2 * (pi - delta)
    c = 1.5 * (sigma - delta) - b
    return (c * np.outer(qn @ n, qn @ n) + b * qn @ qn.T
            + delta * np.eye(5))


def pp_block(n, sigma, pi):
    return pi * np.eye(3) + (sigma - pi) * np.outer(n, n)


def build(E_t, split, pds, pdp, a, sd=0., pps=0., ppp=0., dds=0., ddp=0.,
          ddd=0., reach=0.6, u=(0., 0., 0.), E_p=0., E_s=-15.):
    """Return on-site matrix, bond vectors, hopping matrices, a."""
    levels = np.full(17, E_p)
    levels[:5] = E_t + split
    levels[T2G] = E_t
    levels[[5, 9, 13]] = E_s
    sites = np.vstack([np.array(u), np.eye(3) * a / 2])
    vectors, hops = [], []

    def add(vector, rows, cols, block):
        h = np.zeros((17, 17))
        h[rows, cols] = block
        vectors.append(vector)
        hops.append(h)

    d = slice(0, 5)
    for cell in product(range(-2, 3), repeat=3):
        for i, j in product(range(4), repeat=2):
            v = a * np.array(cell) + sites[j] - sites[i]
            r = np.linalg.norm(v)
            if r < 1e-9:
                continue
            n = v / r
            if i == 0 and j > 0 and r < reach * a:
                block = np.column_stack([ds_block(n, sd),
                                         dp_block(n, pds, pdp)])
                block = block * (a / 2 / r) ** 4
                o = slice(1 + 4 * j, 5 + 4 * j)
                add(v, d, o, block)
                add(-v, o, d, block.T)
            elif i == 0 and j == 0 and r < 1.01 * a:
                add(v, d, d, dd_block(n, dds, ddp, ddd))
            elif i > 0 and j > 0 and i != j and r < 0.72 * a:
                add(v, slice(2 + 4 * i, 5 + 4 * i),
                    slice(2 + 4 * j, 5 + 4 * j), pp_block(n, pps, ppp))
    return np.diag(levels), np.array(vectors), np.array(hops), a


def hamiltonian(model, k):
    onsite, vectors, hops, _ = model
    phase = np.exp(1j * np.atleast_2d(k) @ vectors.T)
    return onsite + (phase @ hops.reshape(len(hops), -1)).reshape(-1, 17, 17)


def bands(model, k):
    return np.linalg.eigvalsh(hamiltonian(model, k)[0])


def edges(model, mesh=8):
    """Valence maximum and conduction minimum on a mesh that holds k = 0."""
    k = np.array(list(product(range(mesh), repeat=3)))
    e = np.linalg.eigvalsh(
        hamiltonian(model, k * 2 * np.pi / model[3] / mesh))
    return e[:, N_LOW - 1].max(), e[:, N_LOW].min()


rng = np.random.default_rng(4)
gamma = np.zeros(3)

# Angular form of the couplings against kinetic-energy integrals of Gaussians
shells = [[0, [0.7, 1.0]], [1, [0.5, 1.0]], [2, [0.6, 1.0]]]


def kinetic(n):
    mol = gto.M(atom=[["H", (0., 0., 0.)], ["H", tuple(1.5 * n)]],
                basis={"H": shells}, verbose=0)
    return mol.intor("int1e_kin")[:9, 9:]


kz = kinetic(np.array([0., 0., 1.]))
n = np.array([0.48, -0.6, 0.64])
n /= np.linalg.norm(n)
kn = kinetic(n)
assert np.allclose(kn[4:, 1:4], dp_block(n, kz[6, 3], kz[7, 1]), atol=1e-9)
assert np.allclose(kn[4:, 0], ds_block(n, kz[6, 0]), atol=1e-9)
assert np.allclose(kn[4:, 4:], dd_block(n, kz[6, 6], kz[7, 7], kz[4, 4]),
                   atol=1e-9)
assert np.allclose(kn[1:4, 1:4], pp_block(n, kz[3, 3], kz[1, 1]), atol=1e-9)

# Two films with rough parameters
films = {
    "Ti-like": dict(E_t=3.2, split=2.0, pds=2.0, pdp=-1.0, a=3.9),
    "Hf-like": dict(E_t=5.8, split=2.0, pds=2.4, pdp=-1.2, a=4.1)}
E_si = 3.2      # silicon conduction edge above the O p level, eV
print("Energies are measured from the O p level")
print(f"Silicon conduction edge: {E_si:.2f} eV")
for name, p in films.items():
    model = build(**p)
    a, E_t, V = p["a"], p["E_t"], p["pdp"]
    h0 = hamiltonian(model, gamma)[0]
    assert np.abs(h0[:5, 5:]).max() < 1e-12
    top, edge = edges(model)
    assert abs(edge - E_t) < 1e-10 and abs(top) < 1e-10
    for k in rng.uniform(-np.pi / a, np.pi / a, (20, 3)):
        e, s = bands(model, k), np.sin(k * a / 2) ** 2
        assert e[N_LOW] > E_t - 1e-10
        for i, j in ((0, 1), (1, 2), (0, 2)):
            t2g = E_t / 2 + np.sqrt(E_t**2 / 4 + 4 * V**2 * (s[i] + s[j]))
            assert np.abs(e - t2g).min() < 1e-9
    for kz_line in np.linspace(0, np.pi / a, 7):
        assert abs(bands(model, [0, 0, kz_line])[N_LOW] - E_t) < 1e-10
    # light mass: finite difference against the closed form in atomic units
    dk = 0.005
    rise = bands(model, [dk, 0, 0])[N_LOW + 1] - E_t
    mass_fd = (dk * BOHR) ** 2 / (2 * rise / HARTREE)
    mass = (E_t / HARTREE) / (2 * (V / HARTREE * a / BOHR) ** 2)
    assert abs(mass_fd / mass - 1) < 1e-3
    # slope of the band energy with E_t against the d weight at the corner R
    corner = np.full(3, np.pi / a)
    e_R, c_R = np.linalg.eigh(hamiltonian(model, corner)[0])
    weight = np.sum(np.abs(c_R[:5, N_LOW]) ** 2)
    up = build(**{**p, "E_t": E_t + 1e-3})
    down = build(**{**p, "E_t": E_t - 1e-3})
    slope_R = (bands(up, corner)[N_LOW] - bands(down, corner)[N_LOW]) / 2e-3
    slope_c = (edges(up)[1] - edges(down)[1]) / 2e-3
    assert abs(slope_R - weight) < 1e-5 and abs(slope_c - 1) < 1e-7
    # the edge ignores the O p level (while below t2g) and the p-d hopping
    assert abs(edges(build(**{**p, "E_p": 0.3}))[1] - edge) < 1e-10
    stronger = {**p, "pds": 1.3 * p["pds"], "pdp": 1.3 * V}
    assert abs(edges(build(**stronger))[1] - edge) < 1e-10
    print(f"{name}: a = {a:.1f} angstrom, E_t = {E_t:.2f} eV, "
          f"eg-t2g split = {p['split']:.1f} eV")
    print(f"{name}: V_sigma = {p['pds']:.1f} eV, V_pi = {V:.1f} eV")
    print(f"{name}: conduction edge = {edge:.3f} eV, "
          f"valence edge = {abs(top):.3f} eV")
    print(f"{name}: offset to silicon = {edge - E_si:.2f} eV")
    print(f"{name}: light mass = {mass:.2f} m_e")
    print(f"{name}: slope dE_c/dE_t = {slope_c:.3f}")
    print(f"{name}: t2g energy at R = {e_R[N_LOW]:.2f} eV, "
          f"d weight there = {weight:.3f}")

ti, hf = films["Ti-like"], films["Hf-like"]

# Longer-range p-d hopping keeps the zone-centre states free of p
far = build(**ti, reach=1.6)
assert len(far[1]) > len(build(**ti)[1])
assert np.abs(hamiltonian(far, gamma)[0][:5, 5:]).max() < 1e-12
assert abs(edges(far)[1] - ti["E_t"]) < 1e-10

# Lower bound on the upper bands for arbitrary oxygen block and coupling
for _ in range(50):
    m = rng.normal(size=(17, 17)) + 1j * rng.normal(size=(17, 17))
    m = 2 * (m + m.conj().T)
    m[:5, :5] = ti["E_t"] * np.eye(5)
    assert np.linalg.eigvalsh(m)[N_LOW] > ti["E_t"] - 1e-10

# The claim fails when its conditions fail
low_eg = edges(build(**{**ti, "split": -0.5}))[1]
assert abs(low_eg - (ti["E_t"] - 0.5)) < 1e-10
assert abs(bands(build(**{**ti, "E_t": -1.0}), gamma)[N_LOW] + 1.0) > 0.5
print(f"Ti-like, eg put 0.5 eV below t2g: edge = {low_eg:.2f} eV")

# O 2s lifts eg and leaves t2g alone
sd, E_s = 2.5, -15.0
e = bands(build(**{**ti, "split": 0.0}, sd=sd, E_s=E_s), gamma)
E_d = ti["E_t"]
eg = (E_d + E_s) / 2 + np.sqrt((E_d - E_s) ** 2 / 4 + 6 * sd**2)
assert np.allclose(e[N_LOW:], [E_d] * 3 + [eg] * 2, atol=1e-9)
print(f"O 2s level = {E_s:.0f} eV, s-d hopping = {sd:.1f} eV")
print(f"Ti-like: eg lift by O 2s = {eg - E_d:.2f} eV, "
      f"t2g lift = {abs(e[N_LOW] - E_d):.2f} eV")

# O-O hopping moves the valence edge only
pps, ppp = 0.2, -0.05
top, edge = edges(build(**ti, pps=pps, ppp=ppp))
assert abs(edge - E_d) < 1e-10 and top > 0.01
print(f"O-O hopping: sigma = {pps:.2f} eV, pi = {ppp:.2f} eV")
print(f"Ti-like: O-O hopping moves valence edge by {top:.2f} eV, "
      f"conduction edge by {abs(edge - E_d):.2f} eV")

# Direct d-d hopping
dd = dict(dds=-0.10, ddp=0.05, ddd=-0.01)
edge = edges(build(**ti, **dd))[1]
assert abs(edge - (E_d + 4 * dd["ddp"] + 2 * dd["ddd"])) < 1e-10
print(f"d-d hopping: sigma = {dd['dds']:.2f}, pi = {dd['ddp']:.2f}, "
      f"delta = {dd['ddd']:.2f} eV")
print(f"Ti-like: edge shift by d-d hopping = {edge - E_d:+.2f} eV")

# d states of the A cation, eight neighbours at sqrt(3) a / 2
scale = (2 / np.sqrt(3)) ** 5
couple = scale * sum(dd_block(np.array(c) / np.sqrt(3), *dd.values())
                     for c in product((-1, 1), repeat=3))
assert np.abs(couple[0, 1:]).max() < 1e-12
above = 3.0
a_shift = np.linalg.eigvalsh([[0, couple[0, 0]], [couple[0, 0], above]])[0]
assert a_shift < 0
print(f"Edge shift by A-site d states {above:.0f} eV higher = "
      f"{a_shift:+.3f} eV")

# Spin-orbit coupling on the cation
eps = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[i, j, k], eps[i, k, j] = 1, -1
L = [np.array([[np.trace(q1 @ (-1j * g @ q2 + 1j * q2 @ g)) for q2 in Q]
               for q1 in Q]) for g in eps]
assert np.allclose(sum(x @ x for x in L), 6 * np.eye(5))
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]])]
for name, xi in (("Ti-like", 0.02), ("Hf-like", 0.20)):
    split = films[name]["split"]
    field = np.diag([0, 0, split, 0, split])
    h = np.kron(np.eye(2), field) + xi / 2 * sum(
        np.kron(s, x) for s, x in zip(pauli, L))
    so = np.linalg.eigvalsh(h)[0]
    mix = np.sqrt(1.5) * xi
    assert abs(so - np.linalg.eigvalsh([[-xi / 2, mix],
                                        [mix, split]])[0]) < 1e-10
    print(f"{name}: spin-orbit constant = {xi:.2f} eV, "
          f"edge shift = {so:+.3f} eV")

# Off-centre cation: inversion is lost, p enters, the edge can only rise
size = 0.10
for label, axis in (("[001]", (0, 0, 1)), ("[111]", (1, 1, 1))):
    u = size * np.array(axis) / np.linalg.norm(axis)
    model = build(**ti, u=u)
    rise_0 = bands(model, gamma)[N_LOW] - E_d
    rise_c = edges(model)[1] - E_d
    assert np.abs(hamiltonian(model, gamma)[0][:5, 5:]).max() > 0.01
    assert rise_c > -1e-10
    assert (rise_0 > 1e-3) if label == "[111]" else (abs(rise_0) < 1e-9)
    print(f"Ti-like, cation moved {size:.2f} angstrom along {label}: "
          f"rise at k=0 {abs(rise_0):.3f} eV, of edge {abs(rise_c):.3f} eV")

# Decay of states in the gap of the Hf-like film, normal to the film,
# for zero transverse wavevector
thick, bias = 40.0, 1.0     # angstrom, V
model = build(**hf)


def decay(E, level, V):
    return 2 / hf["a"] * np.arcsinh(np.sqrt((level - E) * E / (4 * V**2)))


print(f"Hf-like film: thickness = {thick / 10:.0f} nm, bias = {bias:.0f} V, "
      f"field = {bias / thick * 100:.1f} MV/cm")
for label, level, V in (("t2g", hf["E_t"], hf["pdp"]),
                        ("eg", hf["E_t"] + hf["split"], hf["pds"])):
    kappa = decay(E_si, level, V)
    complex_bands = np.linalg.eigvals(
        hamiltonian(model, np.array([0, 0, 1j * kappa]))[0])
    assert np.abs(complex_bands - E_si).min() < 1e-6
    flat = 2 * kappa * thick
    tilted = 2 * quad(lambda z: decay(E_si + bias * z / thick, level, V),
                      0, thick)[0]
    print(f"Hf-like {label} channel: decay constant = {kappa * 10:.2f} /nm")
    print(f"Hf-like {label} channel: -ln(transmission) = {flat:.1f} flat, "
          f"{tilted:.1f} at bias")

# Image-force lowering of the barrier, for a perfectly conducting electrode
eps_inf, F = 4.0, bias / thick
lowering = np.sqrt(COULOMB * F / eps_inf)
best = minimize_scalar(lambda x: COULOMB / (4 * eps_inf * x) + F * x,
                       bounds=(0.1, 40), method="bounded")
assert abs(best.fun - lowering) < 1e-6
barrier = hf["E_t"] - E_si - lowering
T = 358.0
kT = const.k * T / const.e
print(f"Optical dielectric constant used = {eps_inf:.0f}")
print(f"Image-force lowering = {lowering:.2f} eV, "
      f"barrier left = {barrier:.2f} eV")
print(f"Thermal emission exponent at {T:.0f} K = {barrier / kT:.0f}")

# Interface dipole: closed form against direct summation of two charged discs
charge, gap = 0.10, 2.0     # electrons per surface cell, angstrom
density = charge / hf["a"] ** 2
step = 4 * np.pi * COULOMB * density * gap


def disc_potential(z, radius=2e4):
    def ring(r):
        return r * (1 / np.hypot(r, z - gap / 2) - 1 / np.hypot(r, z + gap / 2))
    pts = [0, 20, 100, 500, 3000, radius]
    total = sum(quad(ring, lo, hi)[0] for lo, hi in zip(pts[:-1], pts[1:]))
    return 2 * np.pi * COULOMB * density * total


# tolerance allows for the finite disc radius
assert abs((disc_potential(20.) - disc_potential(-20.)) / step - 1) < 5e-3
print(f"Interface dipole: {charge:.2f} e per cell moved {gap:.0f} angstrom")
print(f"Lineup shift by this dipole, electronic screening only = {step / eps_inf:.2f} eV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Energies are measured from the O p level
Silicon conduction edge: 3.20 eV
Ti-like: a = 3.9 angstrom, E_t = 3.20 eV, eg-t2g split = 2.0 eV
Ti-like: V_sigma = 2.0 eV, V_pi = -1.0 eV
Ti-like: conduction edge = 3.200 eV, valence edge = 0.000 eV
Ti-like: offset to silicon = -0.00 eV
Ti-like: light mass = 0.80 m_e
Ti-like: slope dE_c/dE_t = 1.000
Ti-like: t2g energy at R = 4.85 eV, d weight there = 0.746
Hf-like: a = 4.1 angstrom, E_t = 5.80 eV, eg-t2g split = 2.0 eV
Hf-like: V_sigma = 2.4 eV, V_pi = -1.2 eV
Hf-like: conduction edge = 5.800 eV, valence edge = 0.000 eV
Hf-like: offset to silicon = 2.60 eV
Hf-like: light mass = 0.91 m_e
Hf-like: slope dE_c/dE_t = 1.000
Hf-like: t2g energy at R = 7.36 eV, d weight there = 0.825
Ti-like, eg put 0.5 eV below t2g: edge = 2.70 eV
O 2s level = -15 eV, s-d hopping = 2.5 eV
Ti-like: eg lift by O 2s = 1.87 eV, t2g lift = 0.00 eV
O-O hopping: sigma = 0.20 eV, pi = -0.05 eV
Ti-like: O-O hopping moves valence edge by 0.50 eV, conduction edge by 0.00 eV
d-d hopping: sigma = -0.10, pi = 0.05, delta = -0.01 eV
Ti-like: edge shift by d-d hopping = +0.18 eV
Edge shift by A-site d states 3 eV higher = -0.063 eV
Ti-like: spin-orbit constant = 0.02 eV, edge shift = -0.010 eV
Hf-like: spin-orbit constant = 0.20 eV, edge shift = -0.128 eV
Ti-like, cation moved 0.10 angstrom along [001]: rise at k=0 0.000 eV, of edge 0.000 eV
Ti-like, cation moved 0.10 angstrom along [111]: rise at k=0 0.066 eV, of edge 0.066 eV
Hf-like film: thickness = 4 nm, bias = 1 V, field = 2.5 MV/cm
Hf-like t2g channel: decay constant = 4.96 /nm
Hf-like t2g channel: -ln(transmission) = 39.7 flat, 38.5 at bias
Hf-like eg channel: decay constant = 3.57 /nm
Hf-like eg channel: -ln(transmission) = 28.6 flat, 28.9 at bias
Optical dielectric constant used = 4
Image-force lowering = 0.30 eV, barrier left = 2.30 eV
Thermal emission exponent at 358 K = 75
Interface dipole: 0.10 e per cell moved 2 angstrom
Lineup shift by this dipole, electronic screening only = 0.54 eV
ALL CHECKS PASSED
```
